# Does a harmonic chain between heat baths obey Fourier's law?: verification in Python

```python
"""
Heat flow in an ordered harmonic chain with fixed walls.

Results under test
  End baths only: J = (TL-TR) w0^2/(2 gamma) sinh((N-1)a)/sinh(N a),
      2 cosh(a) = 2 + w0^2/gamma^2, with a flat bulk temperature.
  Self-consistent interior baths of friction lam: J = kappa * (drop per site),
      kappa = w0^2/(2 lam) in the bulk of a long chain.
Symbols: N sites, w0 = sqrt(spring/mass), gamma = friction rate at the ends,
  lam = friction rate on interior sites, TL and TR = bath temperatures (kB T).
Internally mass = w0 = 1; temperatures are in eV, so currents are in eV * w0.
Covariances: Z = <x p^T>, Y = <p p^T>; site temperature = <p_i^2>.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import eig, inv, solve_continuous_lyapunov
from scipy.optimize import minimize_scalar

HW0 = 0.005          # eV
T_LEFT, T_RIGHT = 0.030, 0.020   # eV
GAMMA, LAM = 1.0, 0.5            # in units of w0
SPACING = 2.5        # angstrom
hbar_ev_ps = const.hbar / const.e * 1e12
w0_per_ps = HW0 / hbar_ev_ps
delta_t = T_LEFT - T_RIGHT
mean_t = 0.5 * (T_LEFT + T_RIGHT)


def drift_matrix(friction):
    n = len(friction)
    force = 2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    return np.block([[np.zeros((n, n)), np.eye(n)],
                     [-force, -np.diag(friction)]])


def covariance(friction, bath_t):
    """Stationary Z and Y from the Lyapunov equation."""
    n = len(friction)
    noise = np.zeros((2 * n, 2 * n))
    noise[n:, n:] = np.diag(2 * friction * bath_t)
    c = solve_continuous_lyapunov(drift_matrix(friction), -noise)
    return c[:n, n:], c[n:, n:]


def end_driven(n, gamma):
    friction = np.zeros(n)
    friction[[0, -1]] = gamma
    bath_t = np.zeros(n)
    bath_t[0], bath_t[-1] = T_LEFT, T_RIGHT
    return covariance(friction, bath_t)


def closed_form(n, gamma):
    """Derived Z and Y for end baths only."""
    nu = 1 / gamma**2
    a = np.arccosh(1 + nu / 2)
    theta = delta_t / 2
    i, j = np.indices((n, n)) + 1
    d = j - i
    z = np.sign(d) * np.sinh((n - abs(d)) * a) / (gamma * np.sinh(n * a))
    ends = np.zeros((n, n))
    ends[0, 0], ends[-1, -1] = 1, -1
    hankel = np.sinh((n - (i + j - 1)) * a) / np.sinh(n * a)
    return theta * z, mean_t * np.eye(n) + theta * (ends - nu * hankel)


def self_consistent(n, gamma, lam):
    """Find interior bath temperatures with zero mean heat exchange."""
    friction = np.full(n, lam)
    friction[[0, -1]] = gamma
    rates, vec = eig(drift_matrix(friction))
    source = inv(vec)[:, n:]
    mom = vec[n:, :]
    kernel = -1 / (rates[:, None] + rates[None, :])
    response = np.zeros((n, n))
    for j in range(n):
        pw = mom * source[:, j]
        response[:, j] = 2 * friction[j] * ((pw @ kernel) * pw).sum(1).real
    # equal bath temperatures must give equal site temperatures
    assert np.allclose(response.sum(1), 1, atol=1e-6)
    bath_t = np.zeros(n)
    bath_t[0], bath_t[-1] = T_LEFT, T_RIGHT
    inner = slice(1, n - 1)
    rhs = response[inner] @ bath_t
    bath_t[inner] = np.linalg.solve(
        np.eye(n - 2) - response[inner, inner], rhs)
    z, y = covariance(friction, bath_t)
    site_t = np.diag(y)
    assert np.allclose(site_t[inner], bath_t[inner], atol=1e-8)
    bond = np.diag(z, 1)
    assert np.ptp(bond) < 1e-5 * abs(bond.mean())
    return bond.mean(), site_t, z


# closed covariances against the Lyapunov solution, all matrix elements
worst = 0.0
for n in (3, 8, 40):
    for g in (0.5, 1.0, 2.5):
        for exact, formula in zip(end_driven(n, g), closed_form(n, g)):
            worst = max(worst, np.max(abs(exact - formula)))
assert worst < 1e-9

sizes = (16, 32, 64, 128)
j_end = {n: end_driven(n, GAMMA)[0][0, 1] for n in sizes}
alpha = np.arccosh(1 + 0.5 / GAMMA**2)
j_limit = delta_t * np.exp(-alpha) / (2 * GAMMA)
for n in sizes:
    assert abs(j_end[n] / j_limit - 1) < 1e-5
t_end = np.diag(end_driven(64, GAMMA)[1])
assert np.max(abs(t_end[10:54] - mean_t)) < 1e-8
assert t_end[1] < mean_t < t_end[-2]

# friction that maximises the current
best = minimize_scalar(lambda g: -end_driven(20, g)[0][0, 1] / delta_t,
                       bounds=(0.3, 2.0), method="bounded",
                       options={"xatol": 1e-7})
assert abs(best.x - np.sqrt(3) / 2) < 1e-3

# Landauer integrals; frequency in units of w0
omega = np.linspace(0, 3, 300001)[1:]


def transmission(n, gamma):
    middle = 2 - omega**2
    edge = middle - 1j * omega * gamma
    previous, det = np.ones_like(edge), edge
    for _ in range(n - 2):
        previous, det = det, middle * det - previous
    det = edge * det - previous
    return 4 * gamma**2 * omega**2 / abs(det)**2


def quantum_current(trans, t_hot, t_cold):
    """Energy current in eV * w0 for bath temperatures in eV."""
    occ = 1 / np.expm1(omega * HW0 / t_hot) - 1 / np.expm1(omega * HW0 / t_cold)
    return HW0 * trapezoid(omega * trans * occ, omega) / (2 * np.pi)


trans40, trans80 = transmission(40, GAMMA), transmission(80, GAMMA)
j_landauer = delta_t * trapezoid(trans40, omega) / (2 * np.pi)
assert abs(j_landauer / j_limit - 1) < 1e-5
jq40 = quantum_current(trans40, T_LEFT, T_RIGHT)
jq80 = quantum_current(trans80, T_LEFT, T_RIGHT)
assert abs(jq80 / jq40 - 1) < 1e-3 and 0.98 < jq40 / j_limit < 1
COLD_L, COLD_R = 0.002, 0.001    # eV
jc40 = quantum_current(trans40, COLD_L, COLD_R)
jc80 = quantum_current(trans80, COLD_L, COLD_R)
jc_classical = j_limit / delta_t * (COLD_L - COLD_R)
assert abs(jc80 / jc40 - 1) < 1e-3 and jc40 < 0.9 * jc_classical

# self-consistent interior baths
kappa = 1 / (2 * LAM)
j_sc, t_sc, k_mid, deficit = {}, {}, {}, {}
for n in sizes:
    j_sc[n], t_sc[n], z = self_consistent(n, GAMMA, LAM)
    m = n // 2 - 1
    k_mid[n] = j_sc[n] / (t_sc[n][m] - t_sc[n][m + 1])
    deficit[n] = 1 - z[m, m + 2] / z[m, m + 1]
k_extra = 1 / (2 / k_mid[128] - 1 / k_mid[64])
assert abs(k_mid[128] / kappa - 1) < 0.05
assert abs(k_mid[128] / kappa - 1) < abs(k_mid[64] / kappa - 1)
assert abs(k_extra / kappa - 1) < 0.01
assert 0 < deficit[128] < deficit[64] < deficit[32]
assert 1.7 < j_sc[64] / j_sc[128] < 2.05

# a second friction tests the inverse dependence on lam
LAM2 = 0.8
resist = []
for n in (32, 64):
    j, t, _ = self_consistent(n, GAMMA, LAM2)
    resist.append((t[n // 2 - 1] - t[n // 2]) / j)
k_second = 1 / (2 * resist[1] - resist[0])
assert abs(k_second * 2 * LAM2 - 1) < 0.02

# vanishing interior friction returns the end-driven current
LAM_WEAK = 1e-4
j_weak = self_consistent(32, GAMMA, LAM_WEAK)[0]
assert abs(j_weak / j_end[32] - 1) < 0.02

# kinetic integral with a numerically differentiated dispersion
q = np.linspace(0, 2 * np.pi, 20001)
velocity = np.gradient(2 * np.sin(q / 2), q)
k_kinetic = trapezoid(velocity**2 / LAM, q) / (2 * np.pi)
assert abs(k_kinetic / kappa - 1) < 1e-4

print(f"hbar*w0 = {HW0:.4f} eV; w0 = {w0_per_ps:.4f} 1/ps")
print(f"hbar*gamma = {GAMMA*HW0:.4f} eV; hbar*lam = {LAM*HW0:.4f} eV")
print(f"kB*TL = {T_LEFT:.4f} eV; kB*TR = {T_RIGHT:.4f} eV")
print(f"mean kB*T = {mean_t:.4f} eV; spacing = {SPACING:.2f} angstrom")
print(f"alpha = {alpha:.6f}; exp(-alpha) = {np.exp(-alpha):.6f}")
print(f"largest covariance error, end baths = {worst:.1e} (eV, w0=1)")
for n in sizes:
    print(f"N={n:3d}: J end baths = {j_end[n]*w0_per_ps:.7f} eV/ps; "
          f"J self-consistent = {j_sc[n]*w0_per_ps:.7f} eV/ps")
j_phys = j_limit * w0_per_ps
print(f"J end baths, N to infinity = {j_phys:.7f} eV/ps")
print(f"  the same = {j_phys*const.e*1e12*1e9:.4f} nW")
print(f"J Landauer classical, N=40 = {j_landauer*w0_per_ps:.7f} eV/ps")
print(f"J quantum, N=40 = {jq40*w0_per_ps:.7f} eV/ps")
print(f"J quantum, N=80 = {jq80*w0_per_ps:.7f} eV/ps")
print(f"quantum/classical ratio = {jq40/j_limit:.5f}")
print(f"cold baths: kB*T = {COLD_L:.4f} and {COLD_R:.4f} eV")
print(f"J cold quantum, N=40 = {jc40*w0_per_ps:.4e} eV/ps")
print(f"J cold quantum, N=80 = {jc80*w0_per_ps:.4e} eV/ps")
print(f"J cold classical = {jc_classical*w0_per_ps:.4e} eV/ps")
print(f"best gamma/w0 = {best.x:.5f}; sqrt(3)/2 = {np.sqrt(3)/2:.5f}")
print(f"largest J/(w0*kB*(TL-TR)) = {-best.fun:.5f}")
print("Site kB*T for N=64, in eV: site, end baths, self-consistent")
for site in (1, 2, 3, 16, 32, 33, 49, 62, 63, 64):
    print(f"  {site:2d}  {t_end[site-1]:.7f}  {t_sc[64][site-1]:.7f}")
print(f"kappa/w0 formula = {kappa:.5f}; kinetic integral = {k_kinetic:.5f}")
for n in sizes:
    print(f"N={n:3d}: mid-chain kappa/w0 = {k_mid[n]:.5f}; "
          f"1-Z(i,i+2)/Z(i,i+1) = {deficit[n]:.5f}")
print(f"kappa/w0 extrapolated from N=64,128 = {k_extra:.5f}")
print(f"kappa*spacing = {kappa*w0_per_ps*SPACING:.4f} angstrom/ps")
print(f"lam/w0 = {LAM2:.2f}: kappa/w0 extrapolated = {k_second:.5f}; "
      f"formula = {1/(2*LAM2):.5f}")
print(f"lam/w0 = {LAM_WEAK:.0e}, N=32: J/J(end baths) = {j_weak/j_end[32]:.5f}")
print("success")
```

Printed output:

```
hbar*w0 = 0.0050 eV; w0 = 7.5963 1/ps
hbar*gamma = 0.0050 eV; hbar*lam = 0.0025 eV
kB*TL = 0.0300 eV; kB*TR = 0.0200 eV
mean kB*T = 0.0250 eV; spacing = 2.50 angstrom
alpha = 0.962424; exp(-alpha) = 0.381966
largest covariance error, end baths = 2.5e-14 (eV, w0=1)
N= 16: J end baths = 0.0145077 eV/ps; J self-consistent = 0.0033497 eV/ps
N= 32: J end baths = 0.0145077 eV/ps; J self-consistent = 0.0019186 eV/ps
N= 64: J end baths = 0.0145077 eV/ps; J self-consistent = 0.0010480 eV/ps
N=128: J end baths = 0.0145077 eV/ps; J self-consistent = 0.0005530 eV/ps
J end baths, N to infinity = 0.0145077 eV/ps
  the same = 2.3244 nW
J Landauer classical, N=40 = 0.0145077 eV/ps
J quantum, N=40 = 0.0144266 eV/ps
J quantum, N=80 = 0.0144266 eV/ps
quantum/classical ratio = 0.99441
cold baths: kB*T = 0.0020 and 0.0010 eV
J cold quantum, N=40 = 5.0727e-04 eV/ps
J cold quantum, N=80 = 5.0727e-04 eV/ps
J cold classical = 1.4508e-03 eV/ps
best gamma/w0 = 0.86603; sqrt(3)/2 = 0.86603
largest J/(w0*kB*(TL-TR)) = 0.19245
Site kB*T for N=64, in eV: site, end baths, self-consistent
   1  0.0280902  0.0298620
   2  0.0247214  0.0294891
   3  0.0249593  0.0293054
  16  0.0250000  0.0273465
  32  0.0250000  0.0250708
  33  0.0250000  0.0249292
  49  0.0250000  0.0226535
  62  0.0250407  0.0206946
  63  0.0252786  0.0205109
  64  0.0219098  0.0201380
kappa/w0 formula = 1.00000; kinetic integral = 1.00000
N= 16: mid-chain kappa/w0 = 0.90433; 1-Z(i,i+2)/Z(i,i+1) = 0.12104
N= 32: mid-chain kappa/w0 = 0.95028; 1-Z(i,i+2)/Z(i,i+1) = 0.05398
N= 64: mid-chain kappa/w0 = 0.97457; 1-Z(i,i+2)/Z(i,i+1) = 0.02628
N=128: mid-chain kappa/w0 = 0.98712; 1-Z(i,i+2)/Z(i,i+1) = 0.01307
kappa/w0 extrapolated from N=64,128 = 1.00001
kappa*spacing = 18.9908 angstrom/ps
lam/w0 = 0.80: kappa/w0 extrapolated = 0.62502; formula = 0.62500
lam/w0 = 1e-04, N=32: J/J(end baths) = 0.99833
success
```
